# Dipole-Coupling Shift of the In-Phase Si-H Stretch on Silicon (111): a numerical check

```python
"""Dipole-coupling shift of the in-phase Si-H stretch on a triangular lattice.

Result under test:
  w_full^2 - w_iso^2 = w0^2 av [U0/(1+ae U0) + R/(1-ae R)]
w_full: uniform mode of a complete H layer; w_iso: one H in a D layer;
w0: bare Si-H energy; av, ae: vibrational and electronic polarizability;
U0: lattice sum of the dipole coupling; R: reaction field per unit dipole
returned by the D layer to the isolated H.
Lengths are in angstrom, energies in eV, polarizabilities in angstrom^3.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import zeta

# Physical constants and round model inputs
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10       # eV angstrom
hbar2_me = sc.hbar**2 / sc.m_e / sc.e * 1e20            # eV angstrom^2
to_cm = sc.e / (sc.h * sc.c) / 100
spacing, w0, charge, ae = 3.84, 0.258, 0.20, 1.0
area = np.sqrt(3) / 2 * spacing**2
mass_h = (sc.m_p + sc.m_e) / sc.m_e
mass_d = (sc.physical_constants["deuteron mass"][0] + sc.m_e) / sc.m_e
mass_si = 28.085 * sc.atomic_mass / sc.m_e
mu_h = mass_h * mass_si / (mass_h + mass_si)
mu_d = mass_d * mass_si / (mass_d + mass_si)
spring = w0**2 * mu_h / hbar2_me
wd = w0 * np.sqrt(mu_h / mu_d)
av = charge**2 * coulomb / spring


def kernel(size, beta=0.0, image_distance=1.0):
    """Periodic coupling; disk sum plus continuum tail, with optional images."""
    cutoff = 400
    line = np.arange(-465, 466)
    n1, n2 = np.meshgrid(line, line, indexing="ij")
    r2 = n1**2 + n2**2 + n1 * n2
    keep = r2 <= cutoff**2
    n1, n2 = n1[keep], n2[keep]
    r2 = r2[keep] * spacing**2
    value = np.zeros(len(r2))
    value[r2 > 0] = r2[r2 > 0]**-1.5
    if beta:
        z2 = image_distance**2
        value += beta * (r2 - 2 * z2) / (r2 + z2)**2.5
    index = (n1 % size) * size + n2 % size
    result = np.bincount(index, weights=value, minlength=size**2)
    result += (1 + beta) * 2 * np.pi / (area * cutoff * spacing * size**2)
    return result.reshape(size, size)


def coupling_matrix(kern):
    size = len(kern)
    i, j = np.divmod(np.arange(size**2), size)
    return kern[(i[:, None] - i) % size, (j[:, None] - j) % size]


def modes(coupling, masses, q, alpha):
    """Normal modes from the energy, with electronic dipoles eliminated."""
    unit = np.eye(len(masses))
    k_uu = spring * unit + coulomb * q**2 * coupling
    k_um = coulomb * q * coupling
    k_mm = coulomb * (unit / alpha + coupling)
    k_eff = k_uu - k_um @ np.linalg.solve(k_mm, k_um.T)
    dyn = hbar2_me * k_eff / np.sqrt(np.outer(masses, masses))
    values, vectors = np.linalg.eigh((dyn + dyn.T) / 2)
    return np.sqrt(values), vectors


def reaction(alpha_d, uq):
    denominator = 1 + alpha_d * uq
    return -np.mean(uq / denominator) / np.mean(1 / denominator)


def full_energy(u0, alpha, vib):
    return w0 * np.sqrt(1 + vib * u0 / (1 + alpha * u0))


def isolated_energy(uq, alpha, vib, neighbour_energy):
    energy = w0
    for _ in range(100):
        alpha_d = alpha + vib * neighbour_energy**2 / (
            neighbour_energy**2 - energy**2)
        field = reaction(alpha_d, uq)
        energy = w0 * np.sqrt(1 - vib * field / (1 - alpha * field))
    return energy, field, alpha_d


def lattice_zeta(power):
    """Sum of r^-power over the triangular lattice of unit spacing."""
    s = power / 2
    return 6 * zeta(s) * 3**(-s) * (zeta(s, 1 / 3) - zeta(s, 2 / 3))


# Lattice sums and the long-wave limit
large = kernel(120)
uq = np.fft.fft2(large).real
u0 = uq[0, 0]
assert abs(u0 * spacing**3 - lattice_zeta(3)) < 1e-4
assert abs(reaction(0.1, uq) / 0.1 * spacing**6 / lattice_zeta(6) - 1) < 0.02
q_step = 4 * np.pi / (np.sqrt(3) * spacing * 120)
assert abs((u0 - uq[1, 0]) / (2 * np.pi * q_step / area) - 1) < 0.03

# Strong-coupling tests against diagonalization, without and with images
eps_si = 11.7
beta = (eps_si - 1) / (eps_si + 1)
small = kernel(12)
n_sites = small.size
strong_q, strong_ae = 0.8, 3.0
strong_av = strong_q**2 * coulomb / spring
for kern in (small, kernel(12, beta, 3.0)):
    matrix = coupling_matrix(kern)
    transform = np.fft.fft2(kern).real
    energies, vectors = modes(matrix, np.full(n_sites, mu_h),
                              strong_q, strong_ae)
    overlaps = vectors.sum(axis=0)**2 / n_sites
    bright = np.argmax(overlaps)
    assert overlaps[bright] > 1 - 1e-8
    assert abs(energies[bright] - full_energy(
        transform[0, 0], strong_ae, strong_av)) < 1e-9
    for neighbour_mass in (mu_d, 1e10 * mu_h):
        masses = np.full(n_sites, neighbour_mass)
        masses[0] = mu_h
        direct = modes(matrix, masses, strong_q, strong_ae)[0][-1]
        neighbour = w0 * np.sqrt(mu_h / neighbour_mass)
        formula = isolated_energy(transform, strong_ae, strong_av, neighbour)[0]
        assert abs(direct - formula) < 1e-9

# Worked example
w_full = full_energy(u0, ae, av)
w_iso, field, alpha_d = isolated_energy(uq, ae, av, wd)
shift = w_full - w_iso
w_frozen = isolated_energy(uq, ae, av, 0.0)[0]
direct_part = w0 * av * u0 / 2
screened_part = direct_part / (1 + ae * u0)
reaction_part = w0 * av * field / (1 - ae * field) / 2
assert alpha_d > 0 and field > 0 and w_full > w0 > w_iso
assert w_iso > w_frozen
assert abs((screened_part + reaction_part) / shift - 1) < 5e-3

# Hydrogen pair in deuterium
matrix = coupling_matrix(small)
masses = np.full(n_sites, mu_d)
masses[0] = mu_h
single = modes(matrix, masses, charge, ae)[0][-1]
masses[1] = mu_h
pair_rise = modes(matrix, masses, charge, ae)[0][-1] - single
assert 0 < pair_rise < shift

# Free circular patch: brightest mode by total oscillating dipole
patch_radius = 12 * spacing
n1, n2 = np.meshgrid(np.arange(-15, 16), np.arange(-15, 16), indexing="ij")
x = spacing * (n1 + n2 / 2).ravel()
y = spacing * (np.sqrt(3) / 2 * n2).ravel()
inside = x**2 + y**2 <= patch_radius**2 + 1e-8
x, y = x[inside], y[inside]
distance = np.hypot(x[:, None] - x, y[:, None] - y)
np.fill_diagonal(distance, np.inf)
patch = distance**-3
energies, vectors = modes(patch, np.full(len(x), mu_h), charge, ae)
dipoles = np.linalg.solve(np.eye(len(x)) + ae * patch, vectors).sum(axis=0)
patch_shift = energies[np.argmax(dipoles**2)] - w_iso
assert 0 < patch_shift < shift

# Substrate images at assumed distances from dipole to dielectric boundary
image_rows = []
g1, g2 = np.meshgrid(np.arange(-15, 16), np.arange(-15, 16))
g = 4 * np.pi / (np.sqrt(3) * spacing) * np.sqrt(g1**2 + g2**2 + g1 * g2)
for height in (1.0, 1.5, 2.0):
    kern = kernel(60, beta, 2 * height)
    transform = np.fft.fft2(kern).real
    image_sum = transform[0, 0] - u0
    reciprocal = -beta * 2 * np.pi / area * np.sum(g * np.exp(-2 * g * height))
    assert abs(image_sum - reciprocal) < 1e-5
    self_image = -2 * beta / (2 * height)**3
    assert abs(image_sum) < abs(self_image)
    image_shift = (full_energy(transform[0, 0], ae, av)
                   - isolated_energy(transform, ae, av, wd)[0])
    assert image_shift > shift
    image_rows.append((height, self_image, image_sum, image_shift))

# Morse transition strength relative to a harmonic bond of equal energy
anharm = 0.0045
morse_w = w0 + 2 * anharm
depth = morse_w**2 / (4 * anharm)
decay = np.sqrt(2 * mu_h * anharm / hbar2_me)
grid = np.linspace(-0.7, 1.8, 240)
step = grid[1] - grid[0]
diff = np.arange(240)[:, None] - np.arange(240)
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3, 2 * (-1.0)**np.abs(diff) / safe**2)
hamiltonian = hbar2_me / (2 * mu_h * step**2) * kinetic
hamiltonian += np.diag(depth * (1 - np.exp(-decay * grid))**2)
levels, states = np.linalg.eigh(hamiltonian)
assert abs(levels[1] - levels[0] - w0) < 1e-6
x01 = states[:, 0] @ (grid * states[:, 1])
strength = 2 * mu_h * w0 * x01**2 / hbar2_me
assert abs(strength - 1) < 0.1

# Crude mechanical estimate: straight H-Si-Si-Si-H chain, times six neighbours;
# bond angles and direct forces between neighbouring Si-H bonds are left out
phonon = 0.064
si_spring = 3 * mass_si * phonon**2 / (8 * hbar2_me)
chain = np.zeros((5, 5))
for i, bond in enumerate((spring, si_spring, si_spring, spring)):
    chain[i:i + 2, i:i + 2] += bond * np.array([[1, -1], [-1, 1]])
chain_mass = np.array([mass_h, mass_si, mass_si, mass_si, mass_h])
chain_values = np.linalg.eigvalsh(
    hbar2_me * chain / np.sqrt(np.outer(chain_mass, chain_mass)))
chain_energies = np.sqrt(np.maximum(chain_values, 0))
mechanical = 3 * (chain_energies[-1] - chain_energies[-2])

# Light wavevector and thermal occupation
light_q = w0 * sc.e / (sc.hbar * sc.c) * 1e-10
light_fraction = 2 * np.pi * light_q / area / u0
temperature = 300.0
boltzmann = np.exp(-w0 * sc.e / (sc.k * temperature))
occupation = boltzmann / (1 - boltzmann)

print(f"Lattice spacing: {spacing:.2f} angstrom")
print(f"Cell area: {area:.3f} angstrom^2")
print(f"Bare Si-H energy: {w0:.3f} eV")
print(f"Bare Si-D energy: {wd:.4f} eV")
print(f"Dynamic charge: {charge:.2f} e")
print(f"Bond force constant: {spring:.3f} eV/angstrom^2")
print(f"Electronic polarizability: {ae:.2f} angstrom^3")
print(f"Vibrational polarizability: {av:.5f} angstrom^3")
print(f"Lattice sum times spacing cubed: {u0 * spacing**3:.4f} (no unit)")
print(f"Lattice sum U0: {u0:.5f} angstrom^-3")
print(f"Electronic screening factor 1+ae*U0: {1 + ae * u0:.4f} (no unit)")
print(f"D-layer site polarizability at w_iso: {alpha_d:.4f} angstrom^3")
print(f"Reaction field R: {field:.6f} angstrom^-3")
print(f"Full-layer energy: {w_full:.7f} eV")
print(f"Isolated-H energy: {w_iso:.7f} eV")
print(f"MAIN SHIFT: {shift:.6f} eV = {shift * to_cm:.2f} cm^-1")
print(f"Unscreened direct part, small-shift: {direct_part:.6f} eV")
print(f"Screened direct part, small-shift: {screened_part:.6f} eV")
print(f"Reaction-field part, small-shift: {reaction_part:.3e} eV")
print(f"Small-shift total: {screened_part + reaction_part:.6f} eV")
print(f"Rise of isolated H due to D vibration: {w_iso - w_frozen:.2e} eV")
print(f"Rise for adjacent H pair in D: {pair_rise:.3e} eV")
print(f"Patch radius: {patch_radius:.2f} angstrom; sites: {len(x)}")
print(f"Patch bright-mode shift: {patch_shift:.6f} eV")
print(f"Patch shift / full shift: {patch_shift / shift:.4f} (no unit)")
print(f"Silicon relative permittivity, rough input: {eps_si:.1f} (no unit)")
print(f"Image factor: {beta:.4f} (no unit)")
for height, self_image, image_sum, image_shift in image_rows:
    print(f"Image boundary distance: {height:.1f} angstrom")
    print(f"  self term: {self_image:.5f} angstrom^-3")
    print(f"  complete image-lattice sum: {image_sum:.5f} angstrom^-3")
    print(f"  shift with images: {image_shift:.6f} eV")
    print(f"  ratio to free-layer shift: {image_shift / shift:.3f} (no unit)")
print(f"Light wavevector, grazing limit: {light_q:.3e} angstrom^-1")
print(f"Relative change of static U0 at that wavevector: {light_fraction:.2e}")
print(f"Morse anharmonic constant, rough input: {anharm:.4f} eV")
print(f"Morse / harmonic transition strength: {strength:.4f} (no unit)")
print(f"Top silicon phonon energy, rough input: {phonon:.3f} eV")
print(f"Mechanical coupling, straight chain only: {abs(mechanical):.2e} eV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal occupation of stretch: {occupation:.2e} (no unit)")
print("PASS")
```

Printed output:

```
Lattice spacing: 3.84 angstrom
Cell area: 12.770 angstrom^2
Bare Si-H energy: 0.258 eV
Bare Si-D energy: 0.1856 eV
Dynamic charge: 0.20 e
Bond force constant: 15.492 eV/angstrom^2
Electronic polarizability: 1.00 angstrom^3
Vibrational polarizability: 0.03718 angstrom^3
Lattice sum times spacing cubed: 11.0342 (no unit)
Lattice sum U0: 0.19487 angstrom^-3
Electronic screening factor 1+ae*U0: 1.1949 (no unit)
D-layer site polarizability at w_iso: 0.9601 angstrom^3
Reaction field R: 0.001792 angstrom^-3
Full-layer energy: 0.2587810 eV
Isolated-H energy: 0.2579914 eV
MAIN SHIFT: 0.000790 eV = 6.37 cm^-1
Unscreened direct part, small-shift: 0.000935 eV
Screened direct part, small-shift: 0.000782 eV
Reaction-field part, small-shift: 8.610e-06 eV
Small-shift total: 0.000791 eV
Rise of isolated H due to D vibration: 3.37e-07 eV
Rise for adjacent H pair in D: 8.096e-05 eV
Patch radius: 46.08 angstrom; sites: 517
Patch bright-mode shift: 0.000720 eV
Patch shift / full shift: 0.9118 (no unit)
Silicon relative permittivity, rough input: 11.7 (no unit)
Image factor: 0.8425 (no unit)
Image boundary distance: 1.0 angstrom
  self term: -0.21063 angstrom^-3
  complete image-lattice sum: -0.12538 angstrom^-3
  shift with images: 0.001620 eV
  ratio to free-layer shift: 2.051 (no unit)
Image boundary distance: 1.5 angstrom
  self term: -0.06241 angstrom^-3
  complete image-lattice sum: -0.01680 angstrom^-3
  shift with images: 0.001053 eV
  ratio to free-layer shift: 1.334 (no unit)
Image boundary distance: 2.0 angstrom
  self term: -0.02633 angstrom^-3
  complete image-lattice sum: -0.00247 angstrom^-3
  shift with images: 0.000909 eV
  ratio to free-layer shift: 1.152 (no unit)
Light wavevector, grazing limit: 1.307e-04 angstrom^-1
Relative change of static U0 at that wavevector: 3.30e-04
Morse anharmonic constant, rough input: 0.0045 eV
Morse / harmonic transition strength: 0.9826 (no unit)
Top silicon phonon energy, rough input: 0.064 eV
Mechanical coupling, straight chain only: 1.57e-05 eV
Temperature: 300 K
Thermal occupation of stretch: 4.63e-05 (no unit)
PASS
```
